# Identifying the Irreps of Bloch Levels from Plane-Wave Coefficients

## What the setting computes

The symmetry analysis of a plane-wave calculation attaches irreducible representations (irreps) to the energy levels at a chosen wave vector $k$. Symmetry indicators and comparisons with band representations start from these labels, summed over the occupied levels. The analysis rests on two formulas.

Let $g=\{R|t\}$ be a space-group operation with $Rk=k+G_R$, where $G_R$ is a reciprocal-lattice vector. Let $c_n(G)$, $n=1,\dots,d$, be the orthonormal plane-wave coefficients of one complete degenerate level. The trace of $g$ on the level is

$$\chi(g)=\sum_{n=1}^{d}\sum_G c_n(G')^\dagger\,e^{-i(k+G')\cdot t}\,U(R)\,c_n(G),\qquad G'=RG+G_R, \tag{1}$$

and irrep $a$ occurs in the level

$$m_a=\frac{1}{N}\sum_g \chi_a(g)^*\chi(g) \tag{2}$$

times. The sum runs over the $N$ operations that preserve $k$ up to a reciprocal-lattice vector, one representative for each rotational part $R$. With spin, $c_n(G)$ has two components and $U(R)$ is a $2\times2$ matrix; without spin, $U=1$.

## Where the trace formula comes from

The operation moves the point $r$ to $Rr+t$ and acts on functions by

$$(g\psi)(r)=U(R)\,\psi\big(R^{-1}(r-t)\big).$$

Insert $\psi_n(r)=\sum_G c_n(G)e^{i(k+G)\cdot r}$. Since $R$ is orthogonal, $(k+G)\cdot R^{-1}(r-t)=[R(k+G)]\cdot(r-t)$. The rotated wave vector is

$$R(k+G)=k+G_R+RG=k+G'.$$

Hence

$$(g\psi_n)(r)=\sum_G e^{-i(k+G')\cdot t}\,U(R)\,c_n(G)\,e^{i(k+G')\cdot r}.$$

The coefficient found at $G$ has moved to $G'$, with a phase that contains the full vector $k+G'$. If $g$ commutes with the Hamiltonian, $g\psi_n$ stays in the level: $g\psi_n=\sum_m\psi_mD_{mn}(g)$. Projecting on $\psi_m$ gives $D_{mn}$, and setting $m=n$ and summing gives (1). A unitary change of basis within the level leaves the trace unchanged, so the arbitrary vectors returned by a diagonalizer are acceptable.

In lattice coordinates the operation is $x\to Wx+t$ with an integer matrix $W$. Writing $k+G$ as a row $q$ of reciprocal coordinates, the plane wave is $e^{2\pi i q\cdot x}$ and the rotated row is $qW^{-1}$.

Two conditions on the calculation follow.

- The plane-wave set must contain $k+G'$ whenever it contains $k+G$. A cutoff on $|k+G|$ ensures this, because rotation preserves length. A cutoff on $|G|$ need not do so when $G_R\neq0$.
- If the method uses a generalized overlap $S$, with $\langle\psi_m|S|\psi_n\rangle=\delta_{mn}$, the same projection gives $D_{mn}=\langle\psi_m|S\,g\psi_n\rangle$. Equation (1) then needs $S$ inserted.

## The spin matrix and the factor system

Spin is unchanged by inversion, so $U$ is built from the proper part $P=(\det R)R$. For a rotation by $\theta$ about the unit vector $n$,

$$U=e^{-i\theta n\cdot\sigma/2}=\cos\tfrac{\theta}{2}-i\,n\cdot\sigma\,\sin\tfrac{\theta}{2}.$$

Replacing $\theta$ by $\theta+2\pi$ describes the same rotation but reverses the sign of $U$. One sign must be chosen for each operation and kept.

Two successive operations combine as

$$\{R_1|t_1\}\{R_2|t_2\}=\{R_1R_2|R_1t_2+t_1\}.$$

The stored representative $g_3$ with rotation $R_1R_2$ may have a different translation and spin sign. Define $T=R_1t_2+t_1-t_3$, a lattice vector, and $s=\pm1$ by $U_1U_2=sU_3$. A translation acts as $\psi(r-T)=e^{-ik\cdot T}\psi(r)$, so

$$D(g_1)D(g_2)=\omega(g_1,g_2)D(g_3),\qquad \omega(g_1,g_2)=s\,e^{-ik\cdot T}. \tag{3}$$

The characters $\chi_a$ in (2) must belong to this same $\omega$. If a published table uses $\{R|t+T\}$ where the program uses $\{R|t\}$, its character carries an extra factor $e^{-ik\cdot T}$; an opposite spin sign adds a factor $-1$. Both must be converted before (2) is applied.

## Why the reduction works

Let $D^a$ and $D^b$ be unitary irreps with the same $\omega$, and let $X$ be any matrix of fitting shape. Form $M=\sum_gD^a(g)XD^b(g)^\dagger$. For any operation $h$, (3) gives

$$D^a(h)MD^b(h)^\dagger=\sum_g|\omega(h,g)|^2D^a(hg)XD^b(hg)^\dagger=M,$$

because $|\omega|=1$ and $hg$ runs once through all representatives. Therefore $D^a(h)M=MD^b(h)$. By Schur's lemma $M=0$ for inequivalent irreps, and $M=\mu 1$ for $a=b$. In the second case the trace gives $\mu d_a=N\,\mathrm{Tr}X$, where $d_a$ is the dimension. Choosing $X$ with a single unit element at position $(j,l)$ yields

$$\sum_gD^a_{ij}(g)D^b_{kl}(g)^*=\frac{N}{d_a}\delta_{ab}\delta_{ik}\delta_{jl}. \tag{4}$$

Setting $i=j$, $k=l$ and summing over $i$ and $k$ gives $\sum_g\chi_a\chi_b^*=N\delta_{ab}$. A unitary representation splits into irreps, so $\chi=\sum_bm_b\chi_b$, and (2) follows.

The characters can be computed without tables. Take one basis vector $e_g$ per operation and define

$$L(g_1)e_{g_2}=\omega(g_1,g_2)e_{g_1g_2},$$

where $g_1g_2$ in the subscript denotes the stored representative. Associativity of the products in (3) implies that $L$ obeys (3) too. Its trace is $N$ for the identity and zero otherwise, so (2) gives $m_a=\chi_a(E)^*=d_a$. Counting dimensions gives $\sum_ad_a^2=N$, which checks that no irrep is missing.

Now average a random Hermitian matrix $Y$ to $\bar Y=N^{-1}\sum_gL(g)YL(g)^\dagger$. It commutes with every $L(g)$. In a basis that reduces $L$, it is a random $d_a\times d_a$ Hermitian matrix acting among the $d_a$ copies of each irrep. Its eigenvalues are generically distinct, so each eigenspace carries one copy, and the trace of $L(g)$ on it is $\chi_a(g)$.

## A crystal with a screw axis

The example is a model in Hartree atomic units. Gaussian wells of depth 2.0 hartree and width parameter $w=1.0$ bohr, each $-2.0\,e^{-|r-r_0|^2/2w^2}$ about its centre $r_0$, form a hexagonal close-packed array with $a=6.0$ bohr and $c=\sqrt{8/3}\,a=9.798$ bohr. In lattice coordinates the wells sit at $(\frac13,\frac23,\frac14)$ and $(\frac23,\frac13,\frac34)$, and the origin is an inversion centre. The Hamiltonian is

$$H=\tfrac12p^2+V+\lambda\,\sigma\cdot(\nabla V\times p),\qquad\lambda=0.2,$$

diagonalized in plane waves with $|k+G|^2/2$ below 5.0 hartree. The last term is dropped in the spinless case. The energies belong to this finite basis. Raising the cutoff to 12 hartree lowers the levels quoted below by 0.002 to 0.003 hartree and changes the splitting quoted at K from 0.00024 to 0.00020 hartree, with the order of its two irreps unchanged. The residuals 1.898 and 2.895 quoted below also depend on the basis; at 8 hartree they are 1.879 and 2.900.

There are 24 rotational parts. Twelve representatives have $t=0$ and twelve have $t=c/2$ along $z$. At the point A, $k=b_3/2$ has length $\pi/c$, and all 24 operations belong to the group of $k$.

Consider first two free spinless waves, $e^{i\pi z/c}$ and $e^{-i\pi z/c}$, with $G=0$ and $G=-b_3$. The sixfold screw keeps $z$ and has $t=c/2$. Its phases are $e^{\mp i(\pi/c)(c/2)}=\mp i$, so its trace is zero. The same phases occur for all six operations that keep the direction of $z$ and have $t=c/2$. Every operation that reverses $z$ exchanges the two waves and is traceless. There remain the identity, two threefold rotations and three mirrors without translation, each with trace 2. Since $\sum_g|\chi|^2/24=6\times4/24=1$, the pair is one irrep.

The computed characters at A are listed below. Here $3$ is a threefold rotation about $z$, $2'$ is the twofold rotation about $a_1+a_2$, and $m$ is the mirror perpendicular to that axis. S denotes spinless irreps and D spinor irreps. The spin signs are fixed by taking $\theta=\pm2\pi/3$ about $z$ for the two threefold rotations, which then have equal characters, and $\theta=\pi$ with $n$ along $a_1+a_2$ for $2'$.

| | $E$ | $3$ | $2'$ | $m$ |
|---|---|---|---|---|
| S1 | 2 | 2 | 0 | 2 |
| S2 | 2 | 2 | 0 | −2 |
| S3 | 4 | −2 | 0 | 0 |
| D1 | 2 | −2 | $-2i$ | 0 |
| D2 | 2 | −2 | $2i$ | 0 |
| D3 | 4 | 2 | 0 | 0 |

There are two rotations of type $3$ and three operations each of types $2'$ and $m$, with characters of equal modulus within a type. For D1, $\sum_g|\chi_a|^2=4+2\times4+3\times4=24$, which exhausts the norm. All its other characters therefore vanish. The same count holds in the other rows. The free pair is S1.

With spin-orbit coupling, the lowest level at A lies at $-0.4148$ hartree. It has four states, trace 2 for the threefold rotations and zero trace for $2'$. Equation (2) gives

$$m_{D3}=\frac{4\times4+2\times2\times2}{24}=1,\qquad m_{D1}=m_{D2}=\frac{2\times4+2\times(-2)\times2}{24}=0.$$

The level at $0.5056$ hartree also has four states, but its threefold trace is $-4$ and its $2'$ trace is zero:

$$m_{D1}=m_{D2}=\frac{2\times4+2\times(-2)\times(-4)}{24}=1,\qquad m_{D3}=\frac{4\times4+2\times2\times(-4)}{24}=0.$$

## Two irreps in one level can be correct

The second result is a consequence of time reversal, $\Theta=-i\sigma_yK$, where $K$ is complex conjugation. This Hamiltonian commutes with $\Theta$: both $p$ and $\sigma$ change sign, so their product does not. Because $\sigma_yU^*\sigma_y=U$, $\Theta$ also commutes with $g$. Thus

$$g\,\Theta\psi_j=\Theta\sum_i\psi_iD_{ij}(g)=\sum_iD_{ij}(g)^*\,\Theta\psi_i.$$

The reversed states have the same energy and carry $D^*$. They lie at $-k$, which at A equals $k-b_3$ and is equivalent to $k$. D1 and D2 are complex conjugates, so time reversal requires them to appear together. Two unit multiplicities are then no sign of a poorly chosen degeneracy tolerance.

## Choosing the degeneracy tolerance

The tolerance decides which eigenvalues count as one level. It should exceed the splitting caused by numerical error and stay below the smallest splitting that is to be resolved.

If it is too small, a level is cut. Setting $k=l$ in (4) and summing over $k$ gives $\sum_g\chi_b(g)^*D^a_{ij}(g)=(N/d_a)\delta_{ab}\delta_{ij}$, which shows that $P_a=(d_a/N)\sum_g\chi_a(g)^*g$ projects onto irrep $a$. For a single normalized state $\psi$ of a level that carries only irrep $a$,

$$m_a=\frac{\langle\psi|P_a|\psi\rangle}{d_a}=\frac1{d_a}.$$

One state from the lowest spinor level at A thus gives $m_{D3}=1/4$. A cut level is thus one source of fractional multiplicities, and a larger tolerance cures it, provided all states of the level have been computed. A cut need not show as a fraction: if the D1+D2 level is divided exactly into its D1 and D2 parts, each part has integer multiplicities. Faults in evaluating (1) are another source, as shown below, and a larger tolerance does not cure those.

If the tolerance is too large, separate levels merge. Their traces add, and the multiplicities remain integers. At K, $k=(b_1+b_2)/3$, the lowest two spinor levels lie at $-0.37722$ and $-0.37698$ hartree and carry different irreps. A tolerance of $0.001$ hartree would report both irreps for one fourfold level. The sum over a set containing both levels is unaffected, but the order of the two is lost.

## Reading the diagnostics

Two numbers should accompany each reduction: the largest distance $\delta$ of any $m_a$ from an integer, and the largest residual

$$\rho=\max_g\Big|\chi(g)-\sum_am_a\chi_a(g)\Big|,$$

with the $m_a$ left unrounded. They detect different faults, as deliberate omissions in the model show. The values are the largest over the lowest eight spinor levels at A, or the lowest five at A/2, $k=b_3/4$.

- **Translation phase omitted at A:** $\delta=0.000$, $\rho=1.898$.
- **Shift $G_R$ omitted at A:** $\delta=0.000$, $\rho=2.895$.
- **Spin matrix omitted at A:** $\delta=0.333$, $\rho=4.000$.
- **$k$ omitted from the phase at A/2:** $\delta=0.383$, $\rho=0.000$.

The first case passes the integer criterion for a reason that can be derived. Let $I$ be the inversion and let $g$ have $t=c/2$. Then

$$IgI^{-1}=\{R|-t\}=\{E|-2t\}g,\qquad D(\{E|-2t\})=e^{2ik\cdot t}=e^{i\pi}=-1.$$

Conjugation preserves the trace, so $\chi(g)=-\chi(g)=0$. This holds for every irrep at A. An erroneous trace on such an operation is multiplied by zero in (2) and is visible only in $\rho$.

In the last case the phase uses $G'$ instead of $k+G'$, which multiplies each trace by $e^{ik\cdot t}$. At A this multiplies zeros and does no harm. At A/2, $k\cdot t=\pi/4$. Take a free spinor wave along $z$, whose two spin states form one irrep. Here $N=12$, and the spin traces for $t=0$ are 2 for the identity, 1 for each threefold rotation and 0 for each mirror. These operations contribute $(4+1+1)/12=1/2$ to $m_a=1$, and those with $t=c/2$ contribute the other half. The faulty result is

$$m_a'=\tfrac12\big(1+e^{i\pi/4}\big),\qquad |m_a'-1|=\tfrac12|e^{i\pi/4}-1|=\sin\tfrac{\pi}{8}=0.383.$$

The residual vanishes because reversing the sign of all characters with $t=c/2$ always gives an irrep with the same $\omega$. Of the three spinor irreps at A/2, one has zero characters on these operations; it is left unchanged, and the fault does not touch it. The other two, one of them that of the free wave, are turned into each other, and for them the faulty trace is a combination of the two. Had the false factor been $-1$, it would have exchanged these irreps and left both diagnostics at zero. Small $\delta$ and $\rho$ are therefore necessary, but they do not prove that the labels are right.

## Choosing the origin

Parity labels refer to a particular inversion centre. Inversion about a point $s$ is $\{I|2s\}$. If $2s$ is a lattice vector, this equals $\{E|2s\}\{I|0\}$, and at a wave vector equivalent to $-k$ its trace is

$$\chi_s(I)=e^{-2ik\cdot s}\chi_0(I),$$

where the factor is $\pm1$. Moving the origin between such centres can reverse parities at some wave vectors and not at others. Use one origin for all $k$, and the same origin for any band representations with which the result is compared.

The operations supplied must also be symmetries of the Hamiltonian actually solved. A magnetic field or magnetic order can remove some of them, and (1) then no longer describes a representation on the level. Without time-reversal symmetry, the pairing of D1 with D2 is no longer required by the argument above.
